# Off-centre instability of two opposite-parity levels filled by two electrons: test program

```python
# Pseudo-Jahn-Teller instability of a centred position.
# Even level at -D and odd level at +D (gap G = 2D) are coupled by F*Q,
# where Q is an odd (off-centre) displacement. Two electrons fill the
# lower level; the remaining energy is K*Q^2/2.
# Result under test: the centre is unstable if and only if
#     lam = 2 F^2 / (K D) = 4 F^2 / (K G) > 1,
# with minima at Q0 = (D/F) sqrt(lam^2-1) and depth D (lam-1)^2 / lam.
# Units: eV and nm for the two-level model, unless a name or comment says
# otherwise; SI for e, P, field and mu; atomic mass units for m_Ge, m_Te
# and mu_u. The grid electron is dimensionless.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

e = sc.e
G, F, K = 3.0, 35.0, 1350.0
D = G / 2


def orbital_matrix(Q, F, D):
    return np.array([[-D, F * Q], [F * Q, D]])


def orbital_levels(Q, F, D):
    """Eigenvalues by diagonalization, for an array of displacements."""
    Q = np.asarray(Q, dtype=float)
    h = np.zeros(Q.shape + (2, 2))
    h[..., 0, 0], h[..., 1, 1] = -D, D
    h[..., 0, 1] = h[..., 1, 0] = F * Q
    return np.linalg.eigvalsh(h)


def energy(Q, K=K, F=F, D=D):
    return 0.5 * K * np.asarray(Q)**2 + 2 * orbital_levels(Q, F, D)[..., 0]


def curvature(f, Q=0.0, step=1e-4):
    return (f(Q + step) - 2 * f(Q) + f(Q - step)) / step**2


def find_minimum(f):
    r = minimize_scalar(f, bounds=(1e-3, 0.08), method="bounded",
                        options={"xatol": 1e-10})
    return r.x, f(0.0) - r.fun


# --- Parity rule and level sum: grid electron, moving attractive ion ---
x = np.linspace(-8, 8, 321)
dx = x[1] - x[0]
kin = (np.diag(np.full(x.size, 1 / dx**2))
       - np.diag(np.full(x.size - 1, 0.5 / dx**2), 1)
       - np.diag(np.full(x.size - 1, 0.5 / dx**2), -1))


def grid_hamiltonian(q):
    return kin + np.diag(0.05 * x**2 - 2 * np.exp(-(x - q)**2))


en, vec = np.linalg.eigh(grid_hamiltonian(0.0))
dV = -4 * x * np.exp(-x**2)
d2V = 2 * (2 - 4 * x**2) * np.exp(-x**2)
coupling = vec.T @ (dV * vec[:, 0])
assert np.max(np.abs(coupling[0:10:2])) < 1e-9   # same parity: none
assert abs(coupling[1]) > 0.1                    # opposite parity: linear
level_sum = (vec[:, 0] @ (d2V * vec[:, 0])
             + 2 * np.sum(coupling[1:]**2 / (en[0] - en[1:])))
direct = curvature(lambda q: np.linalg.eigvalsh(grid_hamiltonian(q))[0],
                   step=2e-3)
assert abs(level_sum - direct) < 1e-4

# --- Two-electron matrix against closed energy ---
for Q in (0.0, 0.01, 0.03, 0.07):
    h = orbital_matrix(Q, F, D)
    pair = np.kron(h, np.eye(2)) + np.kron(np.eye(2), h)
    closed = -2 * np.sqrt(D**2 + F**2 * Q**2)
    assert abs(np.linalg.eigvalsh(pair)[0] - closed) < 1e-11
    assert abs(energy(Q) - 0.5 * K * Q**2 - closed) < 1e-11

# --- Curvature at the centre and its dependence on occupation ---
K_centre = K - 2 * F**2 / D
assert abs(curvature(energy) / K_centre - 1) < 1e-4
for n_low, n_up in ((1, 0), (2, 0), (1, 1), (2, 1), (2, 2)):
    c = curvature(lambda Q: orbital_levels(Q, F, D) @ [n_low, n_up])
    assert abs(c + (n_low - n_up) * F**2 / D) < 0.05

# --- Threshold by root search, and global minimum on both sides ---
D_crit = brentq(lambda d: curvature(lambda Q: energy(Q, D=d)), 1.0, 3.0)
assert abs(D_crit / (2 * F**2 / K) - 1) < 1e-4
K_crit = 2 * F**2 / D
Qgrid = np.linspace(0, 0.15, 3001)
assert np.argmin(energy(Qgrid, K=1.03 * K_crit)) == 0
assert np.argmin(energy(Qgrid, K=0.97 * K_crit)) > 10
Qs = 0.002
rise = energy(Qs, K=K_crit) - energy(0.0, K=K_crit)
assert abs(rise / (F**4 * Qs**4 / (4 * D**3)) - 1) < 3e-3
# A softening quartic lattice term can favour a displaced minimum although
# the centre is locally stable (dimensionless case, F = D = 1, lam = 0.95).


def soft_lattice(q):
    return energy(q, K=2 / 0.95, F=1.0, D=1.0) - 0.5 * q**4 + 0.2 * q**6


assert curvature(soft_lattice, step=1e-3) > 0
assert soft_lattice(1.0) < soft_lattice(0.0)

# --- Displaced minimum ---
lam = 2 * F**2 / (K * D)
Q0 = D / F * np.sqrt(lam**2 - 1)
depth = D * (lam - 1)**2 / lam
K_min = K * (1 - 1 / lam**2)
odd_weight = 0.5 * (1 - 1 / lam)
Q_num, depth_num = find_minimum(energy)
assert abs(Q_num / Q0 - 1) < 1e-5 and abs(depth_num / depth - 1) < 1e-8
assert abs(curvature(energy, Q_num) / K_min - 1) < 1e-4
val, orb = np.linalg.eigh(orbital_matrix(Q_num, F, D))
assert abs(val[1] - val[0] - lam * G) < 1e-5
assert abs(orb[1, 0]**2 - odd_weight) < 1e-5

# --- Neglected: steep repulsion, lattice energy K rho^2 (cosh(Q/rho)-1) ---
rho = 0.03


def steep_energy(Q):
    lattice = K * rho**2 * (np.cosh(np.asarray(Q) / rho) - 1)
    return lattice + energy(Q, K=0.0)


assert abs(curvature(steep_energy) / K_centre - 1) < 1e-4
Q_steep, depth_steep = find_minimum(steep_energy)
assert Q_steep < Q0 and depth_steep < depth

# --- Neglected: electron-hole attraction in the singlet excitation ---
eps_r, r_pair = 30.0, 0.3
attraction = e / (4 * np.pi * sc.epsilon_0 * eps_r * r_pair * 1e-9)


def singlet_energy(Q):
    c = np.sqrt(2) * F * Q
    m = np.array([[-G, c, 0], [c, -attraction, c], [0, c, G]])
    return 0.5 * K * Q**2 + np.linalg.eigvalsh(m)[0]


lam_pair = 4 * F**2 / (K * (G - attraction))
assert abs(curvature(singlet_energy) / (K * (1 - lam_pair)) - 1) < 1e-4

# --- Neglected: gaps spread evenly over an interval ---
G_lo, G_hi = 2.0, 4.0
node, weight = np.polynomial.legendre.leggauss(20)
gaps = 0.5 * (G_hi + G_lo) + 0.5 * (G_hi - G_lo) * node


def spread_energy(Q):
    return sum(0.5 * w * energy(Q, D=g / 2) for g, w in zip(gaps, weight))


lam_spread = 4 * F**2 / K * np.log(G_hi / G_lo) / (G_hi - G_lo)
assert abs(curvature(spread_energy) / (K * (1 - lam_spread)) - 1) < 2e-4

# --- Neglected: holes, and the depolarising field of an unscreened film ---
hole_density_cm3, volume = 5e20, 0.054
holes = hole_density_cm3 * 1e-21 * volume
lam_holes = lam * (1 - holes / 2)
c_holes = curvature(lambda Q: energy(Q, K=K)
                    - holes * orbital_levels(Q, F, D)[..., 0])
assert abs(c_holes / (K * (1 - lam_holes)) - 1) < 1e-4
Z_eff = 5.0
P = Z_eff * e * Q0 * 1e-9 / (volume * 1e-27)          # C/m^2
field = P / (sc.epsilon_0 * eps_r)                    # V/m
K_field = Z_eff**2 * e / (sc.epsilon_0 * eps_r * volume * 1e-9)
field_energy = 0.5 * sc.epsilon_0 * eps_r * field**2 * volume * 1e-27 / e
assert abs(field_energy / (0.5 * K_field * Q0**2) - 1) < 1e-9
lam_field = 2 * F**2 / ((K + K_field) * D)
screen_nm = P / (e * hole_density_cm3 * 1e6) * 1e9

# --- Neglected: quantum motion of the ions (one cell moving alone) ---
m_Ge, m_Te = 72.6, 127.6
mu_u = m_Ge * m_Te / (m_Ge + m_Te)
mu = mu_u * sc.atomic_mass
kinetic = sc.hbar**2 / (2 * mu) / e * 1e18            # eV nm^2


def quantum(stiffness):
    return sc.hbar * np.sqrt(stiffness * e * 1e18 / mu) / e


def ion_levels(potential, n=2001):
    q = np.linspace(-0.09, 0.09, n)
    s = kinetic / (q[1] - q[0])**2
    return eigh_tridiagonal(potential(q) + 2 * s, np.full(n - 1, -s),
                            eigvals_only=True, select="i",
                            select_range=(0, 1))


harm = ion_levels(lambda q: 0.5 * K * q**2)
assert abs((harm[1] - harm[0]) / quantum(K) - 1) < 1e-3
ion = ion_levels(energy)
split = ion[1] - ion[0]
fine = ion_levels(energy, 4001)
assert abs((fine[1] - fine[0]) / split - 1) < 0.02
zero_point = ion[0] - energy(Q0)
ion_steep = ion_levels(steep_energy)
zero_steep = ion_steep[0] - steep_energy(Q_steep)
split_steep = ion_steep[1] - ion_steep[0]

# --- Neglected: temperature ---
kT = sc.k * 300 / e


def free_energy(Q, t):
    lev = orbital_levels(Q, F, D)
    return 0.5 * K * Q**2 - 2 * t * np.sum(np.log1p(np.exp(-lev / t)))


hot = 0.5   # eV, chosen hot so that the thermal factor is visible
expected = K - 2 * F**2 / D * np.tanh(D / (2 * hot))
assert abs(curvature(lambda Q: free_energy(Q, hot)) - expected) < 0.1
thermal_loss = 2 / (np.exp(D / kT) + 1)

print(f"gap G = {G:.2f} eV, half-gap D = {D:.2f} eV")
print(f"coupling F = {F:.1f} eV/nm")
print(f"bare stiffness K0 = {K:.0f} eV/nm^2")
print(f"electronic softening 2F^2/D = {K_crit:.1f} eV/nm^2")
print(f"curvature at centre, formula = {K_centre:.1f} eV/nm^2")
print(f"curvature at centre, numeric = {curvature(energy):.1f} eV/nm^2")
print(f"lambda = {lam:.4f} (no unit)")
print(f"lambda with one electron = {lam / 2:.4f} (no unit)")
print(f"critical gap, formula = {4 * F**2 / K:.3f} eV")
print(f"critical gap, root search = {2 * D_crit:.3f} eV")
print(f"displacement Q0, formula = {Q0:.5f} nm")
print(f"displacement Q0, numeric = {Q_num:.5f} nm")
print(f"well depth, formula = {1e3 * depth:.2f} meV")
print(f"well depth, numeric = {1e3 * depth_num:.2f} meV")
print(f"curvature at minimum = {K_min:.1f} eV/nm^2")
print(f"gap at minimum = {lam * G:.3f} eV")
print(f"odd weight in filled orbital = {odd_weight:.4f} (no unit)")
print(f"repulsion length rho = {rho:.3f} nm")
print(f"steep repulsion: displacement = {Q_steep:.5f} nm")
print(f"steep repulsion: depth = {1e3 * depth_steep:.2f} meV")
print(f"relative permittivity = {eps_r:.0f}, pair distance = {r_pair} nm")
print(f"electron-hole attraction = {attraction:.3f} eV")
print(f"lambda with attraction = {lam_pair:.4f} (no unit)")
print(f"gap spread from {G_lo:.1f} to {G_hi:.1f} eV")
print(f"lambda with gap spread = {lam_spread:.4f} (no unit)")
print(f"hole density = {hole_density_cm3:.1e} cm^-3")
print(f"cell volume = {volume:.3f} nm^3")
print(f"holes per cell = {holes:.4f} (no unit)")
print(f"lambda with holes = {lam_holes:.4f} (no unit)")
print(f"effective charge = {Z_eff:.1f} e")
print(f"polarization at Q0 = {P * 100:.1f} uC/cm^2")
print(f"unscreened field at Q0 = {field / 1e8:.1f} MV/cm")
print(f"stiffness added by field = {K_field:.1f} eV/nm^2")
print(f"lambda in unscreened film = {lam_field:.4f} (no unit)")
print(f"hole layer matching P in charge only = {screen_nm:.2f} nm")
print(f"masses Ge, Te = {m_Ge}, {m_Te} u; reduced = {mu_u:.2f} u")
print(f"phonon quantum at minimum = {1e3 * quantum(K_min):.2f} meV")
print(f"zero-point energy in well = {1e3 * zero_point:.2f} meV")
print(f"one-cell tunnel splitting = {1e3 * split:.2e} meV")
print(f"steep repulsion: zero-point = {1e3 * zero_steep:.2f} meV")
print(f"steep repulsion: splitting = {1e3 * split_steep:.2e} meV")
print(f"thermal energy at 300 K = {1e3 * kT:.2f} meV")
print(f"depth / thermal energy = {depth / kT:.2f} (no unit)")
print(f"steep depth / thermal energy = {depth_steep / kT:.2f} (no unit)")
print(f"thermal loss of softening = {thermal_loss:.1e} (no unit)")
print("all assertions hold")
```

Output:

```
gap G = 3.00 eV, half-gap D = 1.50 eV
coupling F = 35.0 eV/nm
bare stiffness K0 = 1350 eV/nm^2
electronic softening 2F^2/D = 1633.3 eV/nm^2
curvature at centre, formula = -283.3 eV/nm^2
curvature at centre, numeric = -283.3 eV/nm^2
lambda = 1.2099 (no unit)
lambda with one electron = 0.6049 (no unit)
critical gap, formula = 3.630 eV
critical gap, root search = 3.630 eV
displacement Q0, formula = 0.02919 nm
displacement Q0, numeric = 0.02919 nm
well depth, formula = 54.61 meV
well depth, numeric = 54.61 meV
curvature at minimum = 427.7 eV/nm^2
gap at minimum = 3.630 eV
odd weight in filled orbital = 0.0867 (no unit)
repulsion length rho = 0.030 nm
steep repulsion: displacement = 0.02115 nm
steep repulsion: depth = 30.77 meV
relative permittivity = 30, pair distance = 0.3 nm
electron-hole attraction = 0.160 eV
lambda with attraction = 1.2780 (no unit)
gap spread from 2.0 to 4.0 eV
lambda with gap spread = 1.2579 (no unit)
hole density = 5.0e+20 cm^-3
cell volume = 0.054 nm^3
holes per cell = 0.0270 (no unit)
lambda with holes = 1.1935 (no unit)
effective charge = 5.0 e
polarization at Q0 = 43.3 uC/cm^2
unscreened field at Q0 = 16.3 MV/cm
stiffness added by field = 279.2 eV/nm^2
lambda in unscreened film = 1.0025 (no unit)
hole layer matching P in charge only = 5.40 nm
masses Ge, Te = 72.6, 127.6 u; reduced = 46.27 u
phonon quantum at minimum = 19.66 meV
zero-point energy in well = 9.60 meV
one-cell tunnel splitting = 2.63e-04 meV
steep repulsion: zero-point = 10.28 meV
steep repulsion: splitting = 8.74e-02 meV
thermal energy at 300 K = 25.85 meV
depth / thermal energy = 2.11 (no unit)
steep depth / thermal energy = 1.19 (no unit)
thermal loss of softening = 1.3e-25 (no unit)
all assertions hold
```
